# The DKH2 Hamiltonian from the First-Order Douglas–Kroll–Hess Generator

Q. You want an electron-only Hamiltonian from the Dirac equation by removing whatever couples electronic and positronic states. Before any generator appears, what exactly is being transformed?

A. One electron in a fixed external potential, in Hartree atomic units, $\hbar=m=e=1$:

$$H=D+V,\qquad D=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2 .$$

$V$ is real, local and multiplies all four spinor components alike. In momentum space it acts as $(V\psi)(\mathbf p)=\int d^3p'\,V(\mathbf p,\mathbf p')\psi(\mathbf p')$, with

$$V(\mathbf p,\mathbf p')=\frac1{(2\pi)^3}\int d^3r\,e^{-i(\mathbf p-\mathbf p')\cdot\mathbf r}\,V(\mathbf r).$$

An operator is even if it commutes with $\beta$ and odd if it anticommutes with it. Even operators are block diagonal, while odd ones couple the upper and lower components. A product of two odd operators is even, and a product of an odd and an even one is odd.

Q. The only odd term is $c\,\boldsymbol\alpha\cdot\mathbf p$, which has nothing to do with $V$. How can an expansion in $V$ deal with it?

A. It is removed first, in closed form. Define

$$E_p=\sqrt{c^2p^2+c^4},\quad A_p=\sqrt{\frac{E_p+c^2}{2E_p}},\quad \mathbf P_p=\frac{c\,\mathbf p}{E_p+c^2},\quad R_p=\boldsymbol\alpha\cdot\mathbf P_p,$$

and $U_0=A_p(1+\beta R_p)$. I drop the index $p$ when these are read as operators. Since $\beta R=-R\beta$, we have $(\beta R)^\dagger=R\beta=-\beta R$ and $(\beta R)^2=-R^2=-P^2$, where

$$P^2=\frac{E^2-c^4}{(E+c^2)^2}=\frac{E-c^2}{E+c^2}.$$

Hence $U_0U_0^\dagger=A^2(1+\beta R)(1-\beta R)=A^2(1+P^2)=1$.

For the free Hamiltonian, write $D=(E+c^2)R+\beta c^2$. Then

$$\beta R\,D=(E+c^2)P^2\beta-c^2R=(E-c^2)\beta-c^2R,$$

and the opposite order gives $D\,\beta R=-\beta R\,D$. Therefore $D(1-\beta R)=(1+\beta R)D$, and

$$U_0DU_0^\dagger=A^2(1+\beta R)^2D=A^2\left[(1-P^2)D+2\beta R\,D\right].$$

With $1-P^2=2c^2/(E+c^2)$, the terms in $R$ are $2c^2R-2c^2R=0$. The terms in $\beta$ add to

$$2\beta\left[\frac{c^4}{E+c^2}+E-c^2\right]=\frac{2E^2}{E+c^2}\,\beta .$$

Multiplication by $A^2$ leaves $U_0DU_0^\dagger=\beta E$.

Q. But $U_0$ depends on momentum, so it must scramble the potential.

A. It does, and that is where the new odd term comes from. Using $U_0^\dagger=(1-\beta R)A$ and $\beta V=V\beta$,

$$U_0VU_0^\dagger=A\left[V+\beta RV-V\beta R-\beta RV\beta R\right]A .$$

In the last term, $\beta RV\beta R=\beta R\beta VR=-RVR$. In the third, $V\beta R=\beta VR$. So

$$U_0HU_0^\dagger=\beta E+\mathcal E_1+O_1,$$

$$\mathcal E_1=A(V+RVR)A,\qquad O_1=\beta A[R,V]A .$$

$\mathcal E_1$ is even and $O_1$ odd, and both are linear in $V$. $O_1$ is Hermitian: $A[R,V]A$ is anti-Hermitian and odd, so taking the adjoint gives one minus sign, and moving $\beta$ back to the left gives another.

Q. You now need a second unitary transformation. An exponential is one choice and a square root another. Does the answer depend on the choice?

A. Not through the order needed here. Let $W_1$ be anti-Hermitian, odd and linear in $V$, and take any real power series $U_1=1+W_1+a_2W_1^2+a_3W_1^3+\dots$. Its adjoint is $1-W_1+a_2W_1^2-\dots$, so

$$U_1U_1^\dagger=1+(2a_2-1)W_1^2+\dots$$

Unitarity forces $a_2=\tfrac12$. Both $e^{W_1}$ and $\sqrt{1+W_1^2}+W_1$ have this coefficient. Collecting terms through second order in $V$,

$$\begin{aligned}U_1(\beta E+\mathcal E_1+O_1)U_1^\dagger=\;&\beta E+\mathcal E_1+O_1+[W_1,\beta E]\\&+[W_1,\mathcal E_1]+[W_1,O_1]+\tfrac12[W_1,[W_1,\beta E]]+\dots\end{aligned}$$

The double commutator is $\tfrac12(W_1^2\beta E+\beta EW_1^2)-W_1\beta EW_1$, written compactly.

Q. Then set the first-order odd part to zero. I would expect a commutator with an energy operator to produce an energy difference, and differences can vanish.

A. The condition is

$$O_1+[W_1,\beta E]=0 .$$

The factor $\beta$ changes what you expect. Because $W_1$ is odd, $W_1\beta=-\beta W_1$, and

$$[W_1,\beta E]=-\beta W_1E-\beta EW_1=-\beta(EW_1+W_1E).$$

Multiplying the condition by $\beta$ from the left gives

$$EW_1+W_1E=\beta O_1=A[R,V]A .$$

$E$ is diagonal in momentum space, so this operator equation becomes a separate algebraic equation for each pair of momenta:

$$(E_p+E_{p'})\,W_1(\mathbf p,\mathbf p')=A_p\left[R_pV(\mathbf p,\mathbf p')-V(\mathbf p,\mathbf p')R_{p'}\right]A_{p'} .$$

$V(\mathbf p,\mathbf p')$ is a number for given momenta and commutes with the $\alpha$ matrices. Therefore

$$W_1(\mathbf p,\mathbf p')=\frac{A_pA_{p'}\,(R_p-R_{p'})\,V(\mathbf p,\mathbf p')}{E_p+E_{p'}} .$$

Physically, an odd operator connects a free state of energy $+E_p$ with one of energy $-E_{p'}$, and their separation is the sum. An even generator $X$ would instead give $[X,\beta E]=\beta(XE-EX)$, whose kernel contains $E_{p'}-E_p$. That is the difference you were worried about.

Q. Is this solution unique, and is it really anti-Hermitian?

A. Two odd solutions would differ by an odd $X$ with $(E_p+E_{p'})X(\mathbf p,\mathbf p')=0$. The sum is at least $2c^2$, so $X=0$. For the adjoint, exchange the momenta and take the matrix adjoint. $R$ is Hermitian and $V(\mathbf p',\mathbf p)^*=V(\mathbf p,\mathbf p')$, so the factor $R_p-R_{p'}$ alone changes sign, and $W_1^\dagger=-W_1$.

The numerical check compares this kernel with the derivative, with respect to potential strength, of a decoupling transformation built from the sign function of the full Dirac matrix. That construction does not use the formula.

Q. For a Coulomb potential, $V(\mathbf p,\mathbf p')$ diverges at equal momenta. Doesn't that ruin the kernel?

A. The Fourier integral of $e^{-\mu r}/r$ is $4\pi/(q^2+\mu^2)$. With $\mu\to0$ and $\mathbf q=\mathbf p-\mathbf p'$, the potential $-Z/r$ gives

$$V(\mathbf p,\mathbf p')=-\frac{Z}{2\pi^2q^2}.$$

As $q\to0$, $R_p-R_{p'}$ vanishes linearly in $q$, so $W_1$ grows like $1/q$. The volume element $q^2\,dq$ makes this integrable.

Here is one element for $Z=50$, with parallel momenta $p=100$ and $p'=50$ in atomic units. The energies are $E_p=23247.2$ and $E_{p'}=19989.8$ hartree, with sum $43237.1$ hartree. The other factors are $A_p=0.95073$, $A_{p'}=0.98474$, $P_p=0.32607$, $P_{p'}=0.17674$ and $V=-1.0132\times10^{-3}$ hartree bohr³. Thus

$$W_1=\frac{0.95073\times0.98474\times(0.32607-0.17674)\times(-1.0132\times10^{-3})}{43237.1}=-3.276\times10^{-9}\ \text{bohr}^3,$$

multiplied by the component of $\boldsymbol\alpha$ along $\mathbf p$. A single kernel value carries a volume unit and does not measure the size of the operator, which is a matter for its norm.

Q. Now the second-order term. I see a full commutator $[W_1,O_1]$ in your expansion. Where would a half come from?

A. From the double commutator, which is of the same order. The condition that fixed $W_1$ says $[W_1,\beta E]=-O_1$. Hence

$$\tfrac12[W_1,[W_1,\beta E]]=-\tfrac12[W_1,O_1],$$

and the second-order even part is

$$\mathcal E_2=[W_1,O_1]-\tfrac12[W_1,O_1]=\tfrac12[W_1,O_1].$$

The first piece is the coupling acting through the rotated states. The second is the change in mean free-particle energy caused by the mixing. For an electron the admixed states have negative free energy, so this piece lowers the diagonal elements, and it cancels half of the first.

The check obtains $\mathcal E_2$ separately, as half the second derivative of the numerically decoupled Hamiltonian with respect to potential strength. In a model with 27 plane waves and $c$ set to 2 atomic units, the largest deviation is $8\times10^{-9}$ hartree, within the accuracy of the finite difference.

Q. You left $[W_1,\mathcal E_1]$ behind. It is second order too. Why may it be dropped?

A. It is odd. A further odd generator $W_2$, itself of second order, removes it through $[W_2,\beta E]=-[W_1,\mathcal E_1]$. The leading even terms this step creates are $[W_2,\cdot]$ acting on odd terms of second order or higher, and $\tfrac12[W_2,[W_2,\beta E]]$. Both start at fourth order. Later generators are of higher order still and contribute even terms later. So $\mathcal E_2$ is complete.

The third-order even term is also fixed by $W_1$. A product of three $W_1$ with $\beta E$, or of two $W_1$ with $O_1$, is odd, so what remains is

$$\mathcal E_3=\tfrac12[W_1,[W_1,\mathcal E_1]].$$

DKH2 omits this term and everything beyond it. In the same plane-wave model with a weak potential, the errors of the electronic eigenvalues scale with powers $2.00$, $3.00$ and $3.9$ of the potential strength after $\mathcal E_1$, $\mathcal E_2$ and $\mathcal E_3$ are included in turn. The expected powers are 2, 3 and 4.

Q. A commutator is compact, but what does an electron actually feel?

A. Insert $O_1=\beta(EW_1+W_1E)$ and move each $\beta$ to the left:

$$W_1O_1=-\beta(W_1EW_1+W_1^2E),\qquad O_1W_1=\beta(EW_1^2+W_1EW_1).$$

Half the difference is

$$\mathcal E_2=-\beta\left[W_1EW_1+\tfrac12(W_1^2E+EW_1^2)\right].$$

On the upper components $\beta=1$. Let $\mathbf k$ be the intermediate momentum, and put $\mathbf a=\mathbf P_p-\mathbf P_k$ and $\mathbf b=\mathbf P_k-\mathbf P_{p'}$. The energy factor simplifies because

$$\frac{E_k+\frac12(E_p+E_{p'})}{(E_p+E_k)(E_k+E_{p'})}=\frac12\left[\frac1{E_p+E_k}+\frac1{E_k+E_{p'}}\right].$$

With $(\boldsymbol\sigma\cdot\mathbf a)(\boldsymbol\sigma\cdot\mathbf b)=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)$, the electronic kernel is

$$\begin{aligned}h_2(\mathbf p,\mathbf p')=-\frac12\int d^3k\;&A_pA_k^2A_{p'}\,V(\mathbf p,\mathbf k)V(\mathbf k,\mathbf p')\left[\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)\right]\\&\times\left[\frac1{E_p+E_k}+\frac1{E_k+E_{p'}}\right].\end{aligned}$$

The $\boldsymbol\sigma$ term belongs to the two-component theory. Dropping it here, together with the corresponding spin term in $\mathcal E_1$, gives a scalar-relativistic version. It is not the only one. If the spin part of $\boldsymbol\sigma\cdot\mathbf p\,V\,\boldsymbol\sigma\cdot\mathbf p$ is dropped before the product is formed, the term $\mathbf P_p\cdot\mathbf P_{p'}$ is replaced by $(\mathbf P_p\cdot\hat{\mathbf k})(\hat{\mathbf k}\cdot\mathbf P_{p'})$. The difference, $(\mathbf P_p\times\hat{\mathbf k})\cdot(\mathbf P_{p'}\times\hat{\mathbf k})$, vanishes for s states in a central potential but not in general.

Q. There is a minus sign in front. Does the correction lower the energy?

A. On the diagonal it does the opposite. For $\mathbf p'=\mathbf p$ we have $\mathbf b=-\mathbf a$, so $\mathbf a\cdot\mathbf b=-|\mathbf a|^2$ and the cross product vanishes:

$$h_2(\mathbf p,\mathbf p)=\int d^3k\,\frac{A_p^2A_k^2\,|V(\mathbf p,\mathbf k)|^2\,|\mathbf P_p-\mathbf P_k|^2}{E_p+E_k}\ \ge0 .$$

This is second-order level repulsion: negative-energy states lie below and push the electronic level up. Positive diagonal elements do not by themselves prove that the expectation value is positive in every state.

Q. Could I replace the second-order term $\mathcal E_2$ by a local correction when the electron is slow, keeping $E$ and $\mathcal E_1$ as they are?

A. Yes, if $V$ is smooth and the relevant momenta satisfy $p\ll c$. Then $A\approx1$, $\mathbf P_p\approx\mathbf p/(2c)$ and $E_p+E_{p'}\approx2c^2$, so

$$W_1\approx\frac{[\boldsymbol\alpha\cdot\mathbf p,V]}{4c^3}=-\frac{i\,\boldsymbol\alpha\cdot\nabla V}{4c^3},\qquad W_1^2\approx-\frac{|\nabla V|^2}{16c^6}.$$

With $E\approx c^2$, the bracket in $\mathcal E_2$ becomes $2c^2W_1^2$, and the electronic term is

$$h_2\approx-2c^2W_1^2\approx\frac{|\nabla V|^2}{8c^4}.$$

For the smooth test potential, the zero-momentum diagonal element is $0.99987$ times the average of this expression over the periodic cell, which is its mean in the zero-momentum state.

For a point charge the replacement fails. There $|\nabla V|^2=Z^2/r^4$, and in an s state with nonzero density at the nucleus the radial integral $\int r^2\,dr/r^4$ diverges at small $r$. Momentum space shows the cause. At large $k$ the slow-electron form has $|V|^2\sim k^{-4}$ and $|\mathbf a|^2\sim k^2$, so with $k^2\,dk$ the diagonal integrand tends to a constant. In the full kernel $|\mathbf a|$ stays bounded and the denominator grows like $k$. The integrand then falls as $k^{-3}$, and the integral converges at large $k$.

Q. A practical calculation uses Gaussian functions, not a continuum of momenta. What becomes of $E_p+E_{p'}$?

A. Diagonalize $p^2$ in the basis. Its orthonormal eigenfunctions $|i\rangle$ have eigenvalues $p_i^2$, which act as discrete squared momenta. The functions $\boldsymbol\sigma\cdot\mathbf p|i\rangle/p_i$ serve as the lower components. They are orthonormal because $\langle i|p^2|j\rangle=p_i^2\delta_{ij}$. With

$$V_{ij}=\langle i|V|j\rangle,\qquad \tilde V_{ij}=\frac{\langle i|\boldsymbol\sigma\cdot\mathbf p\,V\,\boldsymbol\sigma\cdot\mathbf p|j\rangle}{p_ip_j},$$

the same equation for $W_1$, taken in its upper-lower block, gives

$$W_{ij}=\frac{A_iA_j(P_i\tilde V_{ij}-V_{ij}P_j)}{E_i+E_j}.$$

The two potential matrices differ because the upper and lower functions differ.

I applied this to the 1s level in $-Z/r$, with 28 s-type Gaussians (exponents $0.02\cdot2^kZ^2$, $k=0,\dots,27$, so the basis is rescaled for each charge) and round model charges. The electronic Hamiltonian is $E-c^2+\mathcal E_1+\mathcal E_2$ on the upper components. Errors below are relative to the Dirac matrix in the same basis, in hartree.

| $Z$ | Dirac matrix | $\mathcal E_1$ only | DKH2 | with $\mathcal E_3$ |
|---|---|---|---|---|
| 20 | −201.0765 | −0.2650 | +0.0040 | −0.0001 |
| 50 | −1294.6261 | −16.684 | +0.655 | −0.052 |
| 80 | −3532.191 | −154.24 | +8.87 | −0.93 |

Against the closed Dirac–Coulomb energy, the basis error is largest at $Z=80$, where it is $0.0016$ hartree. Extending the series to 40 functions leaves the DKH2 and $\mathcal E_3$ columns unchanged to the digits shown, so those errors are truncation errors of the expansion. The first-order column is more sensitive: it moves to $-16.685$ at $Z=50$ and $-154.26$ at $Z=80$, and the $Z=80$ Dirac entry moves to $-3532.192$. The model leaves out nuclear size, recoil, radiative effects and other electrons.

Q. At $Z=50$ the first-order level is $-1311.3105$ and DKH2 gives $-1293.9714$ hartree, a rise of $17.3391$. Yet the mean of $\tfrac12[W_1,O_1]$ in the DKH2 state is $16.9645$. Is something missing?

A. The state has changed. The DKH2 energy is the mean of the first-order Hamiltonian in the DKH2 state plus the mean of $\mathcal E_2$. By the variational principle, the first of these cannot lie below the first-order ground energy. The rise is therefore at least the mean of $\mathcal E_2$, and the difference, $17.3391-16.9645\approx0.375$ hartree, is what the first-order Hamiltonian charges for the altered state. The four-decimal values shift by up to $0.0002$ hartree in a larger basis, while the difference stays at $0.375$.

Q. So when should I stop trusting DKH2?

A. When the omitted even terms, beginning with $\tfrac12[W_1,[W_1,\mathcal E_1]]$, matter at the accuracy you need. The bound $E_p+E_{p'}\ge2c^2$ excludes small denominators, but it does not make a strong potential weak. In the 28-function s basis the spectral norm of $W_1$ rises from $0.025$ at $Z=20$ to $0.065$ at $Z=50$ and $0.104$ at $Z=80$. These values still grow as tight functions are added, to $0.027$, $0.068$ and $0.109$ with 40 functions. In a complete basis the norm is proportional to $Z$, and the high-momentum limit of the s-channel kernel gives about $0.19\,Z/c$.

At $Z=50$ the remaining DKH2 error is $0.655$ hartree, or $17.8$ eV. That is about $0.05\%$ of the 1s energy, but it is large on the scale of an electronvolt. Whether it is acceptable depends on whether you need the absolute core level or a difference in which much of the error might cancel, and such a cancellation would have to be checked for the case at hand.

## Table of computed values

```
speed of light c = 137.035999 a.u.; c^2 = 18778.8651 hartree
plane-wave test: 27 momenta, c = 2.0 a.u.
max deviation of W1 kernel from exact derivative = 1.1e-11
max deviation of [W1,O1]/2 from exact curvature = 7.9e-09 hartree
error orders in V after even terms 1, 2, 3 = 2.001, 3.004, 3.915
smooth limit: second-order term/(|grad V|^2/(8c^4)) = 0.999866
Coulomb kernel, Z = 50, parallel p = 100, p' = 50 a.u.
  E_p = 23247.246, E_p' = 19989.821, sum = 43237.066 hartree
  A_p = 0.950734, A_p' = 0.984739
  P_p = 0.326073, P_p' = 0.176735
  V(p,p') = -1.013212e-03 hartree bohr^3
  W1(p,p') = -3.276382e-09 bohr^3 times alpha along p
Gaussian basis: 28 s functions, exponents/Z^2 from 0.02 to 2.684e+06 bohr^-2
nonrelativistic 1s energy/Z^2 in this basis = -0.50000000 hartree
Z = 20: 1s energies in hartree
  closed Dirac-Coulomb = -201.0765
  Dirac matrix = -201.0765; basis error = 0.00000
  DKH1 = -201.3415; minus Dirac matrix = -0.2650
  DKH2 = -201.0725; minus Dirac matrix = 0.0040
  DKH3 = -201.0767; minus Dirac matrix = -0.0001
  mean of [W1,O1]/2 in DKH2 state = 0.2681
  spectral norm of W1 (no unit) = 0.0253
Z = 50: 1s energies in hartree
  closed Dirac-Coulomb = -1294.6261
  Dirac matrix = -1294.6261; basis error = 0.00004
  DKH1 = -1311.3105; minus Dirac matrix = -16.6844
  DKH2 = -1293.9714; minus Dirac matrix = 0.6547
  DKH3 = -1294.6780; minus Dirac matrix = -0.0519
  mean of [W1,O1]/2 in DKH2 state = 16.9645
  spectral norm of W1 (no unit) = 0.0646
Z = 80: 1s energies in hartree
  closed Dirac-Coulomb = -3532.1921
  Dirac matrix = -3532.1905; basis error = 0.00159
  DKH1 = -3686.4335; minus Dirac matrix = -154.2430
  DKH2 = -3523.3246; minus Dirac matrix = 8.8659
  DKH3 = -3533.1183; minus Dirac matrix = -0.9278
  mean of [W1,O1]/2 in DKH2 state = 152.7844
  spectral norm of W1 (no unit) = 0.1042
Z = 50: DKH2 minus Dirac matrix = 17.82 eV
```
